# Auger Recombination and Thermal Impact Ionization Related by Detailed Balance: test program

```python
# Result under test: C_n = <w> / n_i^2 for a nondegenerate semiconductor.
# C_n: electron-electron-hole Auger coefficient, recombination rate = C_n n^2 p.
# w: pair-creation rate of one conduction electron; <w>: its Maxwell average
# at lattice temperature; n_i: intrinsic density. Energies are in eV, lengths
# in cm, times in s, unless a test states that it uses scaled units.
# The example is a model with rough parameters in the regime of diamond.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma, roots_genlaguerre

K_B = const.k / const.e


def close(a, b, rtol):
    return abs(a - b) <= rtol * abs(b)


# ---- Fock-space test of occupation factors and detailed balance (scaled units)
def fock_test():
    energy = np.array([-4, -3, 0, 1, 2, 4, 5, 6])
    is_cond = energy >= 0
    count = len(energy)
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    ann = []
    for i in range(count):
        op = np.eye(1)
        for j in range(count):
            factor = parity if j < i else (lower if j == i else np.eye(2))
            op = np.kron(op, factor)
        ann.append(op)
    occ = np.array([np.diag(a.T @ a) for a in ann])
    pairs = [(a, b) for a in range(count) for b in range(a + 1, count)]
    index = {pair: i for i, pair in enumerate(pairs)}
    rng = np.random.default_rng(4)
    u = rng.normal(size=(len(pairs), len(pairs)))
    u = u + 1j * rng.normal(size=u.shape)
    u = u + u.conj().T
    pair_ops = np.array([ann[b] @ ann[a] for a, b in pairs])
    interaction = np.zeros((2**count, 2**count), complex)
    for i in range(len(pairs)):
        interaction += pair_ops[i].T @ np.tensordot(u[i], pair_ops, axes=(0, 0))
    total_energy = energy @ occ
    cond_number = is_cond.astype(float) @ occ
    same_energy = np.abs(total_energy[:, None] - total_energy[None, :]) < 1e-9
    gain = np.abs(cond_number[:, None] - cond_number[None, :] - 1) < 1e-9
    strength = np.abs(interaction)**2
    temp = 1.3
    for mu_n, mu_p in [(-1.0, -1.0), (0.8, -2.5)]:
        mu = np.where(is_cond, mu_n, mu_p)
        f = 1 / (np.exp((energy - mu) / temp) + 1)
        prob = np.prod(np.where(occ > 0.5, f[:, None], 1 - f[:, None]), axis=0)
        ionize = np.sum(strength * (same_energy & gain) * prob[None, :])
        recomb = np.sum(strength * (same_energy & gain.T) * prob[None, :])
        ion_orb = rec_orb = 0.0
        cond = np.flatnonzero(is_cond)
        for v in np.flatnonzero(~is_cond):
            for h in cond:
                for a in cond:
                    for b in cond:
                        if a < b and h not in (a, b) and (
                                energy[h] + energy[v] == energy[a] + energy[b]):
                            m2 = abs(u[index[(a, b)], index[(v, h)]])**2
                            ion_orb += m2*f[h]*f[v]*(1-f[a])*(1-f[b])
                            rec_orb += m2*f[a]*f[b]*(1-f[v])*(1-f[h])
        assert ionize > 0
        assert close(ionize, ion_orb, 1e-10)
        assert close(recomb, rec_orb, 1e-10)
        assert close(recomb / ionize, np.exp((mu_n - mu_p) / temp), 1e-10)
    return recomb / ionize


fock_ratio = fock_test()


# ---- Momentum-conserving contact model, scaled units with kT = 1
def momentum_test():
    m, hole, gap, half_width = 1.0, 1.5, 2.0, 0.1
    rng = np.random.default_rng(12)
    hits, samples, batch = 0, 0, 400000
    for _ in range(20):
        k1 = rng.normal(size=(batch, 3)) * np.sqrt(m)
        k2 = rng.normal(size=(batch, 3)) * np.sqrt(m)
        q = rng.normal(size=(batch, 3)) * np.sqrt(hole)
        hot = np.sum((k1 + k2 + q)**2, axis=1) / (2 * m)
        initial = np.sum(k1**2 + k2**2, axis=1) / (2 * m)
        initial += np.sum(q**2, axis=1) / (2 * hole)
        hits += np.count_nonzero(np.abs(hot - initial - gap) < half_width)
        samples += batch
    direct = hits / (samples * 2 * half_width)
    threshold = gap * (2 * m + hole) / (m + hole)
    mu_pair, mu_rest = m / 2, 2 * m * hole / (2 * m + hole)
    scale = (4 * mu_pair * mu_rest)**1.5 * np.pi**3 / 2 / (2 * np.pi)**6

    def integrand(e):
        excess = e * (m + hole) / (2 * m + hole) - gap
        return 2 / np.sqrt(np.pi) * np.sqrt(e) * np.exp(-e) * scale * excess**2

    mean_rate = quad(integrand, threshold, threshold + 60)[0]
    ni2 = (m * hole / (2 * np.pi)**2)**1.5 * np.exp(-gap)
    # Tolerance covers sampling noise and the finite energy window.
    assert close(direct, mean_rate / ni2, 0.015)
    return direct, mean_rate / ni2


mc_direct, mc_balance = momentum_test()

# ---- Example inputs (rough model values)
GAP, VALLEYS, M_LONG, M_TRANS, M_HOLE = 5.5, 6, 1.5, 0.3, 0.8
RATE_1EV, T_USE, N_DOPE = 1e11, 500.0, 1e18
PHONON, ALPHA, GAP_SHIFT, PERMITTIVITY = 0.16, 0.2, -0.05, 5.7
N_HIGH, FIELD_MV_CM, DRIFT, TAU_ENERGY = 1e19, 0.01, 1e7, 1e-13

m_dos = (VALLEYS**2 * M_LONG * M_TRANS**2)**(1 / 3)


def dos_prefactor(mass):
    si = (2 * mass * const.m_e)**1.5 / (2 * np.pi**2 * const.hbar**3)
    return si * const.e**1.5 * 1e-6


A_C, A_V = dos_prefactor(m_dos), dos_prefactor(M_HOLE)
KERNEL = RATE_1EV * gamma(4.5) / (A_C**2 * A_V * gamma(1.5)**3)


def band_density(prefactor, temp):
    return prefactor * gamma(1.5) * (K_B * temp)**1.5


def intrinsic_squared(temp, gap=GAP):
    return (band_density(A_C, temp) * band_density(A_V, temp)
            * np.exp(-gap / (K_B * temp)))


def mean_ionization(temp, threshold=GAP, power=0):
    kt = K_B * temp

    def integrand(x):
        return (np.sqrt(threshold / kt + x) * RATE_1EV * (kt * x)**3.5
                * np.exp(-x) * x**power)

    value = quad(integrand, 0, 80, epsabs=0, epsrel=1e-11, limit=200)[0]
    return value / gamma(1.5) * np.exp(-threshold / kt)


def auger_direct(temp, threshold=GAP, order=14, alpha=0.0):
    x, weight = roots_genlaguerre(order, 0.5)
    weight = weight / weight.sum()
    total = x[:, None, None] + x[None, :, None] + x[None, None, :]
    prob = (weight[:, None, None] * weight[None, :, None]
            * weight[None, None, :])
    hot = threshold + K_B * temp * total
    dos = A_C * np.sqrt(hot * (1 + alpha * hot)) * (1 + 2 * alpha * hot)
    return KERNEL * np.sum(prob * dos)


# Band density from an explicit integral over an ellipsoidal valley.
direct_nc = 2.0 * VALLEYS
for mass in (M_LONG, M_TRANS, M_TRANS):
    width = np.sqrt(mass * const.m_e * const.k * T_USE) / const.hbar
    k = np.linspace(-10 * width, 10 * width, 2001)
    direct_nc *= (np.sum(np.exp(-k**2 / (2 * width**2)))
                  * (k[1] - k[0]) / (2 * np.pi))
assert close(direct_nc * 1e-6, band_density(A_C, T_USE), 1e-8)

# Ionization law from the sum over final energies.
for excess in (0.3, 1.0):
    integral = dblquad(
        lambda b, a: np.sqrt(a * b * max(excess - a - b, 0.0)),
        0, excess, 0, lambda a: excess - a, epsabs=1e-9, epsrel=1e-7)[0]
    assert close(KERNEL * A_C**2 * A_V * integral,
                 RATE_1EV * excess**3.5, 1e-5)

# Final relation: hot-electron average against average over Auger initial states.
temps = (300.0, 500.0, 700.0)
results = []
for temp in temps:
    ni2 = intrinsic_squared(temp)
    rate = mean_ionization(temp)
    balance, direct = rate / ni2, auger_direct(temp)
    assert close(balance, direct, 1e-7)
    results.append((temp, np.sqrt(ni2), rate, balance, direct))
quad_shift = abs(auger_direct(T_USE, order=8) / auger_direct(T_USE) - 1)
assert quad_shift < 1e-7

# Phonon-assisted pair of channels, with a wrong pairing as a control.
kt = K_B * T_USE
phonons = 1 / np.expm1(PHONON / kt)
upper, lower_edge = GAP + PHONON, GAP - PHONON
ion_ph = ((phonons + 1) * mean_ionization(T_USE, upper)
          + phonons * mean_ionization(T_USE, lower_edge))
auger_ph = (phonons * auger_direct(T_USE, upper)
            + (phonons + 1) * auger_direct(T_USE, lower_edge))
wrong_ion = (phonons * mean_ionization(T_USE, upper)
             + (phonons + 1) * mean_ionization(T_USE, lower_edge))
assert close(ion_ph / intrinsic_squared(T_USE), auger_ph, 1e-7)
wrong_factor = wrong_ion / intrinsic_squared(T_USE) / auger_ph
assert wrong_factor > 2

# Energy of the electrons that ionize.
mean_x = mean_ionization(T_USE, power=1) / mean_ionization(T_USE)
assert close(mean_x, 4.5, 0.02)
rate_typical = RATE_1EV * (mean_x * kt)**3.5

# ---- Sizes of neglected effects
def fermi_half(eta):
    return quad(lambda x: np.sqrt(x) / (np.exp(x - eta) + 1),
                0, 80, epsabs=0, epsrel=1e-10, limit=200)[0] / gamma(1.5)


def degeneracy_ratio(density):
    filling = density / band_density(A_C, T_USE)
    eta = brentq(lambda y: fermi_half(y) / filling - 1, -20, 8)
    return filling / np.exp(eta)


deg_low, deg_high = degeneracy_ratio(N_DOPE), degeneracy_ratio(N_HIGH)

# Nonparabolic density of states against a derivative of phase-space volume.
def volume(e):
    return (e * (1 + ALPHA * e))**1.5 * 2 / 3


step = 1e-4
slope = (volume(GAP + step) - volume(GAP - step)) / (2 * step)
formula = np.sqrt(GAP * (1 + ALPHA * GAP)) * (1 + 2 * ALPHA * GAP)
assert close(slope, formula, 1e-7)
nonpar = auger_direct(T_USE, alpha=ALPHA) / auger_direct(T_USE)

gap_new = GAP + GAP_SHIFT
gap_c = auger_direct(T_USE, gap_new) / auger_direct(T_USE)
gap_ni2 = intrinsic_squared(T_USE, gap_new) / intrinsic_squared(T_USE)


# Coulomb contact factor; eta > 0 is attraction.
def contact_factor(eta):
    y = 2 * np.pi * eta
    if y > 0:
        return y / (-np.expm1(-y))
    return -y * np.exp(y) / (-np.expm1(y))


for eta in (1.0, -0.5):
    start, end = 1e-6, 300.0
    wave = solve_ivp(lambda r, s: [s[1], -(1 + 2 * eta / r) * s[0]],
                     (start, end), [start, 1.0], method="DOP853",
                     rtol=1e-9, atol=1e-12).y[:, -1]
    local = np.sqrt(1 + 2 * eta / end)
    amplitude2 = local * wave[0]**2 + wave[1]**2 / local
    assert close(1 / amplitude2, contact_factor(eta), 3e-4)

m_cond = 3 / (1 / M_LONG + 2 / M_TRANS)
rydberg = const.value("Rydberg constant times hc in eV")


def mean_contact(reduced_mass, sign):
    binding = rydberg * reduced_mass / PERMITTIVITY**2
    value = quad(lambda x: np.sqrt(x) * np.exp(-x)
                 * contact_factor(sign * np.sqrt(binding / (kt * x))),
                 0, 60, limit=200)[0] / gamma(1.5)
    return binding, value


binding_eh, contact_eh = mean_contact(m_cond * M_HOLE / (m_cond + M_HOLE), 1)
contact_ee = mean_contact(m_cond / 2, -1)[1]

# Rough field estimate: power from field times relaxation time, all counted as
# heat. Drift energy is left out, though for these inputs it is as large as the
# whole gain, so the temperature and the rise in <w> are only illustrative.
heat = FIELD_MV_CM * 1e6 * DRIFT * TAU_ENERGY
t_hot = T_USE + 2 * heat / (3 * K_B)
field_log = np.log10(mean_ionization(t_hot) / mean_ionization(T_USE))

barrier = GAP * m_cond / (m_cond + M_HOLE)
barrier_log = -barrier / kt / np.log(10)
c_use = auger_direct(T_USE)
lifetime_us = 1e6 / (c_use * N_DOPE**2)

print(f"Fock test, split levels: R/G = {fock_ratio:.4f}")
print(f"Momentum test, sampled Auger side = {mc_direct:.5f} (scaled)")
print(f"Momentum test, ionization side = {mc_balance:.5f} (scaled)")
print(f"Input gap = {GAP:.2f} eV; valleys = {VALLEYS}")
print(f"Input masses l, t, hole = {M_LONG}, {M_TRANS}, {M_HOLE} m_e")
print(f"Electron density-of-states mass = {m_dos:.4f} m_e")
print(f"Input w at 1 eV above threshold = {RATE_1EV:.2e} s^-1")
print(f"Kernel K = {KERNEL:.4e} eV cm^9 s^-1")
print(f"Main temperature = {T_USE:.0f} K; kT = {kt:.5f} eV")
print(f"N_c at main T = {band_density(A_C, T_USE):.4e} cm^-3")
print(f"N_v at main T = {band_density(A_V, T_USE):.4e} cm^-3")
for temp, ni, rate, balance, direct in results:
    print(f"T = {temp:.0f} K: n_i = {ni:.4e} cm^-3")
    print(f"  <w> = {rate:.4e} s^-1")
    print(f"  C_n from <w>/n_i^2 = {balance:.6e} cm^6 s^-1")
    print(f"  C_n from Auger states = {direct:.6e} cm^6 s^-1")
print(f"Relative quadrature shift, order 8 to 14 = {quad_shift:.1e}")
print(f"Mean excess of ionizing electrons = {mean_x*kt:.4f} eV")
print(f"Same excess divided by kT = {mean_x:.4f}")
print(f"w at that excess = {rate_typical:.3e} s^-1")
print(f"Electron density for lifetime = {N_DOPE:.1e} cm^-3")
print(f"Hole Auger lifetime at main T = {lifetime_us:.3f} us")
print(f"Phonon energy in test = {PHONON:.3f} eV; N = {phonons:.5f}")
print(f"Wrong phonon pairing, error factor = {wrong_factor:.3f}")
print(f"Conductivity mass = {m_cond:.4f} m_e")
print(f"Barrier E_th-E_g, spherical direct-gap valley = {barrier:.4f} eV")
print(f"log10 of its Boltzmann factor = {barrier_log:.2f}")
print(f"n0*p0/n_i^2 at n = {N_DOPE:.0e} cm^-3: {deg_low:.5f}")
print(f"n0*p0/n_i^2 at n = {N_HIGH:.0e} cm^-3: {deg_high:.5f}")
print(f"Nonparabolicity = {ALPHA:.2f} eV^-1; C_n factor = {nonpar:.3f}")
print(f"Gap shift = {GAP_SHIFT:.3f} eV; C_n factor = {gap_c:.5f}")
print(f"Same gap shift: n_i^2 factor = {gap_ni2:.4f}")
print(f"Relative permittivity = {PERMITTIVITY:.2f}")
print(f"Electron-hole Coulomb binding scale = {binding_eh:.4f} eV")
print(f"Unscreened e-h contact factor = {contact_eh:.3f}")
print(f"Unscreened e-e contact factor = {contact_ee:.4f}")
print(f"Field = {FIELD_MV_CM:.3f} MV/cm; drift = {DRIFT:.1e} cm/s")
print(f"Energy relaxation time = {TAU_ENERGY*1e12:.2f} ps")
print(f"Electron temperature if drift energy is ignored = {t_hot:.1f} K")
print(f"log10 of <w> increase at that temperature = {field_log:.2f}")
print("finished without a failed check")
```

Output:

```
Fock test, split levels: R/G = 12.6602
Momentum test, sampled Auger side = 0.09438 (scaled)
Momentum test, ionization side = 0.09417 (scaled)
Input gap = 5.50 eV; valleys = 6
Input masses l, t, hole = 1.5, 0.3, 0.8 m_e
Electron density-of-states mass = 1.6939 m_e
Input w at 1 eV above threshold = 1.00e+11 s^-1
Kernel K = 1.5201e-54 eV cm^9 s^-1
Main temperature = 500 K; kT = 0.04309 eV
N_c at main T = 1.1903e+20 cm^-3
N_v at main T = 3.8635e+19 cm^-3
T = 300 K: n_i = 1.9979e-27 cm^-3
  <w> = 2.1596e-85 s^-1
  C_n from <w>/n_i^2 = 5.410108e-32 cm^6 s^-1
  C_n from Auger states = 5.410108e-32 cm^6 s^-1
T = 500 K: n_i = 1.2958e-08 cm^-3
  <w> = 9.1466e-48 s^-1
  C_n from <w>/n_i^2 = 5.447224e-32 cm^6 s^-1
  C_n from Auger states = 5.447224e-32 cm^6 s^-1
T = 700 K: n_i = 1.7840e+00 cm^-3
  <w> = 1.7453e-31 s^-1
  C_n from <w>/n_i^2 = 5.484039e-32 cm^6 s^-1
  C_n from Auger states = 5.484039e-32 cm^6 s^-1
Relative quadrature shift, order 8 to 14 = 0.0e+00
Mean excess of ionizing electrons = 0.1946 eV
Same excess divided by kT = 4.5170
w at that excess = 3.252e+08 s^-1
Electron density for lifetime = 1.0e+18 cm^-3
Hole Auger lifetime at main T = 18.358 us
Phonon energy in test = 0.160 eV; N = 0.02500
Wrong phonon pairing, error factor = 39.992
Conductivity mass = 0.4091 m_e
Barrier E_th-E_g, spherical direct-gap valley = 1.8609 eV
log10 of its Boltzmann factor = -18.76
n0*p0/n_i^2 at n = 1e+18 cm^-3: 0.99703
n0*p0/n_i^2 at n = 1e+19 cm^-3: 0.97077
Nonparabolicity = 0.20 eV^-1; C_n factor = 4.794
Gap shift = -0.050 eV; C_n factor = 0.99560
Same gap shift: n_i^2 factor = 3.1914
Relative permittivity = 5.70
Electron-hole Coulomb binding scale = 0.1134 eV
Unscreened e-h contact factor = 11.505
Unscreened e-e contact factor = 0.0109
Field = 0.010 MV/cm; drift = 1.0e+07 cm/s
Energy relaxation time = 0.10 ps
Electron temperature if drift energy is ignored = 577.4 K
log10 of <w> increase at that temperature = 7.62
finished without a failed check
```
